# Crank-Nicolson ringing after a power step and the backward Euler start

A heater on the surface of gallium nitride is switched on at 20 kW/cm². The model contains only the gallium nitride; the heat stored in the metal is left out until the last section. A thermal solver that takes Crank-Nicolson steps of 100 ns, with the full power applied from the first step, reports that the surface warms by 1.229 K during the ninth step and by 0.010 K during the tenth. The correct values are 0.620 K and 0.586 K. The power is constant and the calculation is stable, yet almost all the heating falls in every other step. If the first step alone is replaced by two backward Euler half-steps, the same solver gives 0.619 K and 0.588 K.

## The setting and the model

The setting is the time integrator. Crank-Nicolson is offered by thermal solvers and, for wave functions, by real-time electronic-structure programs. The question here is whether its first steps should be damped, and by how much. The answer for heat flow comes first; wave functions, for which it differs, are treated near the end.

Take a uniform solid with conductivity $\kappa$, heat capacity per volume $c$, diffusivity $\alpha=\kappa/c$ and effusivity $e=\sqrt{\kappa c}$. $T$ is the rise above the initial temperature. A constant flux $q$ enters at $x=0$ from $t=0$, and the solid is so deep that its far side plays no part. The Laplace transform of $\partial_tT=\alpha\,\partial_x^2T$ has the decaying solution $\tilde T\propto e^{-x\sqrt{s/\alpha}}$. The condition $-\kappa\,\partial_x\tilde T=q/s$ at the surface fixes the prefactor, and since $\kappa/\sqrt\alpha=e$,

$$\tilde T(0,s)=\frac{q}{e\,s^{3/2}},\qquad T(0,t)=\frac{2q}{e}\sqrt{\frac t\pi}.$$

On a mesh of spacing $h$ the surface node owns half a cell:

$$\frac{ch}{2}\dot T_0=q-\frac{\kappa}{h}(T_0-T_1),\qquad ch\,\dot T_i=\frac\kappa h(T_{i-1}-2T_i+T_{i+1}).$$

In matrix form this is $C\dot T=-KT+P$. Crank-Nicolson evaluates $KT$ as the mean of its old and new values; backward Euler uses the new value. The source $P$ acts in full during every step, including the first; the case of a half-power first step is taken up under point 4 of the recommendations.

## Why a stable method rings

A mode $T_i\propto\cos(kih)$ satisfies both mesh equations without a source and decays at the rate $\lambda=(4\alpha/h^2)\sin^2(kh/2)$. With $z=\lambda\Delta t$, one Crank-Nicolson step multiplies its deviation from the steady value by

$$R(z)=\frac{1-z/2}{1+z/2},$$

where the true factor is $e^{-z}$. Since $|R|<1$, no mode grows. But $R$ is negative for $z>2$ and tends to $-1$ for large $z$: a mode that should vanish within one step instead changes sign at each step and hardly shrinks. The largest $z$ on the mesh is $4r$, with

$$r=\frac{\alpha\Delta t}{h^2},$$

so negative factors occur when $r>1/2$. In the example $\alpha=0.577$ cm²/s and $h=0.1$ µm, which gives $r=577$.

## How large the ringing is

Number the steps by $N=t/\Delta t$ and define $F_i(\zeta)=\sum_N T_i^N\zeta^N$. Multiplying the Crank-Nicolson equation for the step from $N$ to $N+1$ by $\zeta^{N+1}$ and summing, with $T^0=0$, gives

$$\frac{1-\zeta}{\Delta t}CF=-\frac{1+\zeta}{2}KF+\frac{\zeta}{1-\zeta}P.$$

Division by $(1+\zeta)/2$ turns this into

$$(sC+K)F=\frac{2\zeta}{1-\zeta^2}P,\qquad s=\frac{2}{\Delta t}\,\frac{1-\zeta}{1+\zeta}.$$

This is the Laplace-transformed mesh problem with a special value of $s$. In the interior $F_i=F_0\mu^i$ with $|\mu|<1$ and $\mu+1/\mu-2=X$, where $X=sh^2/\alpha$. The surface equation then reads $YF_0=2q\zeta/(1-\zeta^2)$ with

$$Y=\frac{\kappa}{h}\left(\frac X2+1-\mu\right)=\frac\kappa h\,\frac{1/\mu-\mu}{2}=\frac\kappa h\sqrt{X+\frac{X^2}{4}}=e\sqrt s\,\sqrt{1+\frac{sh^2}{4\alpha}}.$$

The third form follows from $[(1/\mu-\mu)/2]^2=[(\mu+1/\mu)/2]^2-1=(1+X/2)^2-1$. Inserting $s$, the powers of $1+\zeta$ from $1/(1-\zeta^2)$ and from the two roots cancel, and

$$F_0=\frac{q\sqrt{2\Delta t}}{e}\;\frac{\zeta}{(1-\zeta)^{3/2}}\left[1+\zeta+\frac{1-\zeta}{2r}\right]^{-1/2}.$$

**Fine mesh.** For $r\to\infty$ the function of $\zeta$ is $\zeta(1-\zeta^2)^{-1/2}/(1-\zeta)$. The root contains only even powers, with coefficients $b_j=\binom{2j}{j}/4^j$, and the factor $1/(1-\zeta)$ forms their running sum. Because $b_{J+1}=b_J(2J+1)/(2J+2)$, induction gives $\sum_{j\le J}b_j=(2J+1)b_J$. Hence

$$T_N=\frac{q\sqrt{2\Delta t}}{e}\,(2J+1)\frac{\binom{2J}{J}}{4^J},\qquad J=\left\lfloor\frac{N-1}{2}\right\rfloor .$$

This is a staircase: $T_2=T_1$, $T_4=T_3$, and so on. In the example $e=19748$ W s$^{1/2}$/(m² K), so $q\sqrt{\Delta t}/e=3.203$ K. The stairs lie at $3.203\sqrt2=4.53$ K, then at 1.5 and 1.875 times this, 6.79 K and 8.49 K. The solver gives 4.527 and 4.531 K, 6.791 and 6.797 K, 8.488 and 8.496 K.

For large $N$ the alternating part comes from the singularity at $\zeta=-1$. There $\zeta(1-\zeta)^{-3/2}=-2^{-3/2}$, and $(1+\zeta)^{-1/2}$ has coefficients close to $(-1)^N/\sqrt{\pi N}$. To leading order

$$T_N^{\rm alt}=-(-1)^N\,\frac{q\sqrt{\Delta t}}{e}\,\frac{1}{2\sqrt{\pi N}},\qquad \frac{|T_N^{\rm alt}|}{T}=\frac1{4N}.$$

The relative size at a given step number depends neither on the material nor on $\Delta t$. At a fixed time it is $\Delta t/(4t)$, so as long as $N\ll r$ the error of the second-order method shrinks only in proportion to $\Delta t$. The heating per step suffers far more. Its alternation is $2|T^{\rm alt}|=T/(2N)$, which equals the true heating per step, $\Delta t\,\dot T=T/(2N)$. This is why the computed heating swings between nearly zero and nearly twice the right value.

**Finite mesh.** Write the bracket as $a+b\zeta$, with $a=1+1/(2r)$ and $b=1-1/(2r)$. For $r>1/2$ its zero lies at $\zeta_0=-1/\rho$, where $\rho=b/a=(2r-1)/(2r+1)$. Since $1+\rho=2/a$, the smooth factor there is $\zeta_0(1-\zeta_0)^{-3/2}=-\rho^{1/2}(a/2)^{3/2}$. Multiplying by the coefficient $a^{-1/2}(-\rho)^N/\sqrt{\pi N}$ and using $\rho a=b$,

$$T_N^{\rm alt}=-(-1)^N\,\frac{q\sqrt{\Delta t}}{e}\,\frac{\rho^{N-1/2}}{2\sqrt{\pi N}}\left(1-\frac1{2r}\right).$$

For large $r$, $\rho^N\approx e^{-N/r}$, so the mesh ends the ringing after about $r$ steps. A finer mesh prolongs it. At $N=30$ in the example the formula gives 0.157 K, as does the solver.

For $r\le1/2$, $b\le0$. The first differences of $T_N$ are generated by $(1-\zeta)F_0\propto\zeta(1-\zeta)^{-1/2}(a-|b|\zeta)^{-1/2}$, whose coefficients are positive, so the rise is monotone. With $g=|b|/a<1$, the second differences are generated by

$$(1-\zeta)^2F_0\propto\zeta\sqrt{1-\frac{(1-g)\zeta}{1-g\zeta}}.$$

After the first coefficient all are negative, because $\sqrt{1-y}$ has negative coefficients beyond its constant term and $y$ has positive ones. The curve is concave and there is no ringing. The condition $r\le1/2$ means $\Delta t\le h^2/(2\alpha)=0.087$ ns here, or about 46,000 steps for the 4 µs that 40 steps of 100 ns cover. It is sufficient, not sharp: for $r>1/2$ the difference $T_3-2T_2+T_1$ is proportional to $3\rho^2+2\rho-1$ and turns positive only at $\rho=1/3$, that is $r=1$, and numerically the curve is still concave at $r=0.99$. Even $r=1$ would take about 23,000 steps.

## What a backward Euler start does

One backward Euler half-step multiplies a mode by $1/(1+z/2)$, which is small for just those modes that Crank-Nicolson fails to damp. Let $m$ half-steps, $m$ even, replace the first $m/2$ steps. Then $n=N-m/2$ Crank-Nicolson steps follow.

To sum over modes on a fine mesh, use $T_k=\int_0^\infty T\cos kx\,dx$. Two integrations by parts give $\dot T_k=-\alpha k^2T_k+q/c$, and $T(0)=(2/\pi)\int_0^\infty T_k\,dk$. Hence

$$T(0)=\frac{2q}{\pi c}\int_0^\infty\frac{1-G}{\alpha k^2}\,dk,$$

with $G=e^{-\alpha k^2t}$ for the true solution and $G=(1+z/2)^{-m}R^n$, $z=\alpha k^2\Delta t$, for the computed one. Both integrators leave the modal steady state unchanged, so only $G$ differs.

**Alternating part.** This comes from large $z$. Put $v=2/z$. For small $v$

$$R=-\frac{1-v}{1+v}\approx-e^{-2v},\qquad\frac1{1+z/2}=\frac v{1+v}\approx v\,e^{-v},$$

so $G\approx(-1)^nv^me^{-(2n+m)v}=(-1)^nv^me^{-2Nv}$. The measure becomes $dk/(\alpha k^2)=\sqrt{\Delta t/\alpha}\;v^{-1/2}dv/(2\sqrt2)$, and $c\sqrt\alpha=e$. With $\int_0^\infty v^{m-1/2}e^{-2Nv}dv=\Gamma(m+\tfrac12)(2N)^{-m-1/2}$,

$$T_N^{\rm alt}=-(-1)^n\,\frac{q\sqrt{\Delta t}}{e}\,\frac{\Gamma(m+\frac12)}{\sqrt2\,\pi\,(2N)^{m+1/2}}.$$

For $m=0$ this is the earlier result. Each half-step adds one power of $1/N$. Relative to the rise, the alternating part is $3/(64N^3)$ for $m=2$ and $105/(1024N^5)$ for $m=4$.

To test this, the alternating part was read from computed temperatures with $2^{-8}\sum_{k=0}^{8}(-1)^k\binom8kT_{N-4+k}$, which passes an alternation and suppresses a smooth curve. At $N=30$ and $r=10^4$, the ratio of computed to predicted size is 0.998, 1.010 and 1.028 for $m=0$, 2 and 4.

In the example at $N=10$ the readings are 0.283 K, $5.8\times10^{-4}$ K and $1.6\times10^{-5}$ K. The formulas for $m=2$ and 4 give $5.4\times10^{-4}$ and $1.2\times10^{-5}$ K. Such a gap is expected so early: the binomial weights have variance 2 and read an amplitude $N^{-p}$ high by about $p(p+1)/N^2$, which is 9% for $m=2$ and 25% for $m=4$ to leading order, and 10% and 32% with higher orders included. The smooth curve leaks about $3\times10^{-7}$ K through the filter, a further 2.5% for $m=4$. The terms dropped in the exponentials above change the amplitude by only about $-1$%.

**Smooth part.** For small $z$, $\ln R=-z-z^3/12$ and $-m\ln(1+z/2)=-mz/2+mz^2/8-mz^3/24$, up to higher powers. With $n=N-m/2$ the extra cubic terms cancel:

$$\ln G=-Nz+\frac{m z^2}{8}-\frac{Nz^3}{12}.$$

The true deviation of a mode from its steady value $S$ is $-Se^{-\lambda t}$. It contributes $-\lambda^2Se^{-\lambda t}$ to $\ddot T$ and $+\lambda^3Se^{-\lambda t}$ to $\dddot T$. The temperature error is therefore

$$\delta T=\Delta t^2\left[\frac m8\,\ddot T+\frac t{12}\,\dddot T\right],\qquad \frac{\delta T}{T}=\frac{1-m}{32N^2},$$

where the second form uses $T\propto\sqrt t$, so that $\ddot T=-T/(4t^2)$ and $\dddot T=3T/(8t^3)$. For any fixed $m$ this is second order at fixed time. At $N=40$, $r=10^4$, the computed smooth error is 1.008 and 1.003 times the predicted one for $m=2$ and 4.

Backward Euler throughout has $\ln G=-N\ln(1+z)\approx-Nz+Nz^2/2$. By the same argument $\delta T=(N\Delta t^2/2)\ddot T$, which is $-1/(8N)$ of the rise: free of ringing, but first order.

The errors at $N=40$ in the example, relative to the exact 22.855 K, are:

- Crank-Nicolson alone: −0.58%
- two half-steps first: −0.0022%
- four half-steps first: −0.0061%
- backward Euler throughout: −0.31%

At this step, then, plain Crank-Nicolson is worse than the first-order method.

## What the start does not repair

The first points remain inaccurate. For backward Euler with step $\Delta t/2$ the generating function has $s=2(1-\zeta)/\Delta t$, and on a fine mesh

$$F_0=\frac{q\sqrt{\Delta t/2}}{e}\,\frac{\zeta}{(1-\zeta)^{3/2}},$$

with coefficients $1,\tfrac32,\tfrac{15}8,\tfrac{35}{16}$. After two half-steps the rise is $3.203\times1.5/\sqrt2=3.40$ K, against the exact 3.61 K: 6% low. Crank-Nicolson gives 4.53 K there, 25% high. After four half-steps the rise is 4.95 K, 3% below 5.11 K, whereas the two-half-step start has by then reached 5.10 K. If the first microsecond fractions matter, the remedy is a shorter step.

## Choosing the setting

1. Compute $r=\alpha\Delta t/h^2$ with the finest mesh spacing near the heat source. If $r\le1/2$, plain Crank-Nicolson does not ring in this model. If $r$ is large, expect ringing for about $r$ steps.
2. Use two half-steps when the temperature is wanted. They leave a third of the smooth error of four.
3. Use four when the heating rate must be a smooth curve, for instance because it will be differentiated again. For the rate, the relative alternation is $4N$ times that of the temperature: $3/(16N^2)$ for $m=2$ and $105/(256N^4)$ for $m=4$. Since $\delta T\propto t^{-3/2}$, the relative smooth error of the rate is $-3$ times that of the temperature, $3/(32N^2)$ and $9/(32N^2)$. The worst error is thus $9/(32N^2)$ in both cases, to leading order. Four half-steps buy smoothness, not a smaller worst error.
4. Repeat the start at every abrupt change of power, and let the change fall on a step boundary. The equations are linear, so each jump adds its own response with its own ringing. The step boundary is needed for the damped start, not for plain Crank-Nicolson. If the first step carries only half the power, the source term gains a factor $(1+\zeta)/2$, $T_N$ becomes the mean of $T_N$ and $T_{N-1}$ above, and the alternation falls as $N^{-3/2}$: 0.008 K instead of 0.283 K at $N=10$ in the example. For a jump that really lies at mid-step the error at $N=40$ is then 0.004%. For a jump at $t=0$ that the solver averages with zero, the response is delayed by half a step and the error is $-1/(4N)$, or −0.62% at $N=40$, first order but with little visible ringing.

The formulas assume heat released at the surface. If it is spread evenly over a depth $d$, the modal source $q/c$ is multiplied by $\sin(kd)/(kd)$. The ringing at step $N$ comes from $v\sim1/(2N)$, that is $1/k\sim\sqrt{\alpha\Delta t/(4N)}$, and weakens as $d$ approaches this length: when the two are equal, plain Crank-Nicolson keeps about 0.4 of the ringing found for surface heating.

The advice does not carry over to real-time propagation of wave functions. For $i\dot\psi=H\psi$ in atomic units, Crank-Nicolson multiplies a state of energy $E$ by $(1-iE\Delta t/2)/(1+iE\Delta t/2)$, whose modulus is one, as the norm requires. A backward Euler half-step multiplies it by $1/(1+iE\Delta t/2)$, of modulus $(1+E^2\Delta t^2/4)^{-1/2}$, and so destroys norm. In heat flow the fast modes ought to die; here they ought to survive.

## The example beside a real heater

The inputs, 150 W/(m K) and 2.6 J/(cm³ K), are rough values for gallium nitride near room temperature (low-defect bulk crystals conduct better, above 200 W/(m K)); the power density is a strong pulse, chosen to give some 20 K within microseconds. Heat diffuses about 15 µm in 4 µs, well short of the 100 µm slab. Real structures break the other assumptions, and the effects computed here at 4 µs are larger than the numerical errors listed for $N=40$. A conductivity that falls as the power −1.2 of the absolute temperature, starting from 300 K, raises the result at 4 µs by 2.8%, or 2.3% if the heat capacity also grows by 0.1% per kelvin and 1.9% if it grows by 0.2% per kelvin, the slope of a Debye model matched to 2.6 J/(cm³ K). Heat escaping past the edges of a 200 µm wide strip lowers its mean by 4.3%. A power rise time of 10 ns lowers the first point by 2.5%. Phonons with free paths near 1 µm are not negligible beside the 2.4 µm that heat diffuses in one step; $q\times(1\ \text{µm})/\kappa=1.3$ K is a rough scale for the effect, which also depends on how much of the heat these phonons carry. An error of 0.002% therefore describes the solution of the model, not the temperature of a device.

The metal film also stores heat, roughly 0.25 J/(m² K), behind a boundary conductance of roughly 100 MW/(m² K). If the surface were held at a fixed temperature, the film would settle 2.0 K above it with a time constant of 2.5 ns, so for the film alone $z=40$ and $R=-0.905$. Its own ringing at $N=10$ would be $2.0\times0.905^{10}=0.74$ K; the full calculation, in which the surface responds, gives 0.61 K. The alternation of the gallium nitride surface drops to 0.02 K at $N=10$ and is 0.03 K at $N=30$, at both steps with the sign opposite to that found without the film, so the $1/(4N)$ law does not describe that surface once the film is included. Four half-steps reduce the heater's alternation at $N=10$ to $3\times10^{-5}$ K. The remaining values are in the numerical output below.

## Computed results

```
TESTS, simulated / predicted (no unit)
alternating part, N=30, 0 BE half-steps: 0.9977
alternating part, N=30, 2 BE half-steps: 1.0096
alternating part, N=30, 4 BE half-steps: 1.0282
smooth error, N=40, 2 BE half-steps: 1.0082
smooth error, N=40, 4 BE half-steps: 1.0030
alternating part on finite mesh, r=10, N=30: 1.0135
error ratio when dt is halved, pure CN: 1.997
error ratio when dt is halved, 4 BE half-steps: 3.999
EXAMPLE: heater on GaN (rough typical properties)
conductivity: 150 W/(m K); heat capacity: 2.6 J/(cm3 K)
power density: 20 kW/cm2; time step: 100 ns
mesh spacing: 0.1 um; slab thickness: 100 um
diffusivity: 0.577 cm2/s; effusivity: 19748 W s^0.5/(m2 K)
diffusion length sqrt(alpha dt): 2.40 um; r: 577
largest step without ringing, h^2/(2 alpha): 0.0867 ns
surface rise in K: N, exact, CN, 2 BE halves, 4 BE halves, all BE
  1    3.6137    4.5271    3.3963    3.3963    3.2019
  2    5.1106    4.5311    5.0950    4.9534    4.8035
  3    6.2591    6.7907    6.2273    6.1919    6.0045
  4    7.2274    6.7966    7.2181    7.1827    7.0054
  5    8.0805    8.4884    8.0673    8.0496    7.8811
  6    8.8517    8.4957    8.8458    8.8281    8.6693
 10   11.4275   11.1506   11.4244   11.4166   11.2855
 20   16.1610   15.9671   16.1597   16.1571   16.0602
 39   22.5676   22.7032   22.5670   22.5661   22.4953
 40   22.8551   22.7222   22.8546   22.8537   22.7837
heating during step N in K: N, exact, CN, 2 BE halves, 4 BE halves
  9   0.62001   1.22937   0.61921   0.62254
 10   0.58642   0.00958   0.58827   0.58826
 39   0.29121   0.56358   0.29119   0.29126
 40   0.28750   0.01903   0.28755   0.28755
relative error at N=40 in %: CN, 2 BE halves, 4 BE halves, all BE
-0.58139 -0.00215 -0.00613 -0.31228
alternating part at N=10 in K: CN, 2 BE halves, 4 BE halves
-2.83e-01 5.84e-04 -1.57e-05
NEGLECTED EFFECTS (rough inputs)
conductivity ~ T^-1.2, change of rise at N=40: 2.80 %
same with heat capacity +0.1 %/K: 2.32 %
film capacity: 0.25 J/(m2 K); boundary conductance: 100 MW/(m2 K)
heater above GaN surface: 2.00 K; film time: 2.50 ns
with film, alternating part in K: N, GaN CN, heater CN, heater 4 BE halves
 10 2.07e-02 -6.11e-01 -3.20e-05
 30 3.42e-02 -8.51e-02 -5.79e-07
without film, GaN surface, CN, N=30: -1.57e-01 K
edge loss, mean over 200 um wide heater, N=40: 4.29 %
long phonon free path: 1 um; flux*path/kappa: 1.33 K
power rise time: 10 ns; change of rise at N=1: -2.54 %
```
